# Electrical conductivity and thermal noise from equilibrium current correlations: test program

```python
# Result under test (semiclassical carriers, charge q, B = 0, fields ~ exp(-i w t)):
#   sigma_ab(w) = beta * int_0^inf exp(i w t) C_ab(t) dt,
#   C_ab(t) = V <J_a(t) J_b(0)> = <j_a, exp(-L t) j_b>,  <a,b> = (1/V) sum_k F_k a_k b_k,
#   f = Fermi function, F = f(1-f), j = q v, beta = 1/kT, W[k,k'] = rate k -> k',
#   (L phi)_k = (1/F_k) sum_k' W[k,k'] f_k (1-f_k') (phi_k - phi_k').
# One-sided short-circuit current noise S_I = 4 kT Re G(w) = (4kT/R)/(1+w^2 tau^2) if L j = j/tau;
# voltage noise with shunt capacitance C: S_V = 4kT R/((1-w^2 Lk C)^2 + (w R C)^2), Lk = R tau.
# Quantum factor for symmetrized noise: (x/2) coth(x/2), x = hbar w / kT.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as sc
from scipy.linalg import expm, eigh, solve_continuous_lyapunov
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import expit, gamma, iv
from scipy.stats import binom

rng = np.random.default_rng(12345)


def linear_operator(W, f):
    P = W * f[:, None] * (1 - f)[None, :]
    return (np.diag(P.sum(1)) - P) / (f * (1 - f))[:, None]


# ---- anisotropic 2D band with inelastic scattering (hbar = e = lattice constant = 1) ----
n1, beta, mu, q = 21, 0.7, -0.3, -1.0
k1 = 2 * np.pi * np.arange(n1) / n1
kx, ky = (a.ravel() for a in np.meshgrid(k1, k1, indexing="ij"))
t1, t2, t3 = 1.0, 0.6, 0.3
eps = -2 * t1 * np.cos(kx) - 2 * t2 * np.cos(ky) - 2 * t3 * np.cos(kx + ky)
vel = np.stack([2 * t1 * np.sin(kx) + 2 * t3 * np.sin(kx + ky),
                2 * t2 * np.sin(ky) + 2 * t3 * np.sin(kx + ky)], axis=1)
nk = n1 * n1
de = eps[None, :] - eps[:, None]
W = (2.0 / nk) * (1 + 0.6 * np.cos(kx[:, None] - kx[None, :]) + 0.3 * np.cos(ky[:, None] - ky[None, :])) \
    * np.exp(-de**2 / 9.0 - beta * de / 2)
np.fill_diagonal(W, 0.0)
WT = np.ascontiguousarray(W.T)
f0 = expit(-beta * (eps - mu))
F = f0 * (1 - f0)
jk = q * vel
L = linear_operator(W, f0)


def collision(f):
    return (1 - f) * (WT @ f) - f * (W @ (1 - f))


h = 1e-3
L_fd = -(collision(f0[:, None] + h * np.diag(F)) - collision(f0[:, None] - h * np.diag(F))) / (2 * h * F[:, None])
assert np.abs(collision(f0[:, None])).max() < 1e-14
assert np.abs(L_fd - L).max() < 1e-10
weighted = F[:, None] * L_fd
assert np.abs(weighted - weighted.T).max() < 1e-10
rootF = np.sqrt(F)
lam, U = eigh(rootF[:, None] * L / rootF[None, :])
assert abs(lam[0]) < 1e-12 and lam[1] > 1e-3
amp = U.T @ (rootF[:, None] * jk) / np.sqrt(nk)
active = (amp**2).sum(1) > 1e-12
assert not active[0]
nstep, nper = 1000, 100
dt = 16.0 / lam[active].min() / nstep
times = dt * np.arange(nstep + 1)
w_ac = 2 * np.pi / (nper * dt)

step_prop = expm(-L * dt)
phi = jk.copy()
Corr = np.empty((nstep + 1, 2, 2))
for i in range(nstep + 1):
    Corr[i] = jk.T @ (F[:, None] * phi) / nk
    phi = step_prop @ phi
sig_dc_gk = beta * simpson(Corr, x=times, axis=0)
sig_ac_gk = beta * (simpson(Corr * np.cos(w_ac * times)[:, None, None], x=times, axis=0)
                    + 1j * simpson(Corr * np.sin(w_ac * times)[:, None, None], x=times, axis=0))
sig_ac_res = beta * jk.T @ (F[:, None] * np.linalg.solve(L - 1j * w_ac * np.eye(nk), jk.astype(complex))) / nk
scale = sig_dc_gk[0, 0]
assert np.abs(sig_ac_gk - sig_ac_res).max() < 2e-5 * scale
lorentz_sum = beta * np.sum(amp[:, 0]**2 * lam / (lam**2 + w_ac**2))
assert abs(lorentz_sum - sig_ac_gk[0, 0].real) < 2e-5 * scale

# nonlinear Boltzmann equation; columns: step Ex, step Ey, Ex cos(wt)
D1 = np.fft.ifft(1j * np.fft.fftfreq(n1, 1.0 / n1)[:, None] * np.fft.fft(np.eye(n1), axis=0), axis=0).real
E0 = 3e-4


def boltzmann_rhs(t, f):
    dfx = (D1 @ f.reshape(n1, n1 * 3)).reshape(nk, 3)
    dfy = np.matmul(D1, f.reshape(n1, n1, 3)).reshape(nk, 3)
    Ex = E0 * np.array([1.0, 0.0, np.cos(w_ac * t)])
    Ey = E0 * np.array([0.0, 1.0, 0.0])
    return -q * (Ex * dfx + Ey * dfy) + collision(f)


f = np.repeat(f0[:, None], 3, axis=1)
J = np.zeros((nstep + 1, 2, 3))
for i in range(nstep):
    t = times[i]
    a1 = boltzmann_rhs(t, f)
    a2 = boltzmann_rhs(t + dt / 2, f + dt / 2 * a1)
    a3 = boltzmann_rhs(t + dt / 2, f + dt / 2 * a2)
    a4 = boltzmann_rhs(t + dt, f + dt * a3)
    f = f + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    J[i + 1] = jk.T @ f / nk
for i in (20, 60, 200, nstep):
    partial = beta * simpson(Corr[:i + 1], x=times[:i + 1], axis=0)
    assert np.abs(J[i, :, :2] / E0 - partial).max() < 1e-4 * scale
sig_dc_nl = J[-1, :, :2] / E0
sig_ac_nl = 2 * np.mean(J[-nper:, 0, 2] * np.exp(1j * w_ac * times[-nper:])) / E0
assert abs(sig_ac_nl - sig_ac_gk[0, 0]) < 1e-4 * scale
assert abs(sig_dc_nl[0, 1]) > 0.02 * scale and abs(sig_dc_nl[0, 1] - sig_dc_nl[1, 0]) < 1e-4 * scale
print("2D band, units hbar=e=a=1: t1,t2,t3 = %.1f,%.1f,%.1f beta = %.1f mu = %.1f grid %d^2" % (t1, t2, t3, beta, mu, n1))
print("sigma_xx(0): driven %.5f, beta int C %.5f (e^2/hbar)" % (sig_dc_nl[0, 0], sig_dc_gk[0, 0]))
print("sigma_xy(0), sigma_yx(0) driven: %.5f, %.5f (e^2/hbar)" % (sig_dc_nl[0, 1], sig_dc_nl[1, 0]))
print("sigma_xx(w=%.4f): driven %.5f%+.5fi, beta int C %.5f%+.5fi"
      % (w_ac, sig_ac_nl.real, sig_ac_nl.imag, sig_ac_gk[0, 0].real, sig_ac_gk[0, 0].imag))

# ---- exact many-fermion master equation, elastic scattering, 8 states in two shells ----
ns = 8
e_el = np.array([-0.5] * 4 + [0.8] * 4)
f_el = expit(-e_el)
W_el = rng.uniform(0.1, 1.0, (ns, ns))
W_el = (W_el + W_el.T) / 2 * (e_el[:, None] == e_el[None, :])
np.fill_diagonal(W_el, 0.0)
v_el = rng.normal(size=ns)
conf = (np.arange(2**ns)[:, None] >> np.arange(ns)) & 1
boltz = np.exp(-conf @ e_el)
prob = boltz / boltz.sum()
Q = np.zeros((2**ns, 2**ns))
for c in range(2**ns):
    for a in range(ns):
        for b in range(ns):
            if conf[c, a] == 1 and conf[c, b] == 0:
                Q[c, c - (1 << a) + (1 << b)] += W_el[a, b]
Q -= np.diag(Q.sum(1))
assert np.abs(prob @ Q).max() < 1e-14
dn = conf - prob @ conf
assert np.abs(dn.T @ (prob[:, None] * dn) - np.diag(f_el * (1 - f_el))).max() < 1e-13
dJ = dn @ v_el
L_el = linear_operator(W_el, f_el)
dev_el = max(abs(np.sum(prob * dJ * (expm(Q * t) @ dJ)) - np.sum(f_el * (1 - f_el) * v_el * (expm(-L_el * t) @ v_el)))
             for t in (0.3, 1.0, 2.5))
assert dev_el < 1e-10
print("elastic many-fermion C(t) vs propagator, max deviation below 1e-10: %s" % (dev_el < 1e-10))

# ---- inelastic scattering: four classes of M states each, rates W/M (beta = 1, mu = 0) ----
e_in = np.array([-1.0, -1.0, 1.0, 1.0])
v_in = np.array([1.0, -1.0, 2.0, -2.0])
f_in = expit(-e_in)
W_in = np.zeros((4, 4))
for a, b in itertools.permutations(range(4), 2):
    if e_in[a] == e_in[b]:
        W_in[a, b] = 0.3
    else:
        W_in[a, b] = (1.2 if v_in[a] * v_in[b] > 0 else 0.8) * min(1.0, np.exp(e_in[a] - e_in[b]))
F_in = f_in * (1 - f_in)
int_boltz = np.sum(F_in * v_in * np.linalg.solve(linear_operator(W_in, f_in) + np.outer(np.ones(4), F_in), v_in))


def many_body_integral(M):
    occ = np.indices((M + 1,) * 4).reshape(4, -1)
    size = occ.shape[1]
    stride = (M + 1)**np.arange(3, -1, -1)
    root = np.sqrt(np.prod([binom.pmf(occ[a], M, f_in[a]) for a in range(4)], axis=0))
    rows, cols, vals, out = [], [], [], np.zeros(size)
    for a, b in itertools.permutations(range(4), 2):
        rate = W_in[a, b] / M * occ[a] * (M - occ[b])
        i = np.nonzero(rate > 0)[0]
        j = i - stride[a] + stride[b]
        rows.append(i)
        cols.append(j)
        vals.append(-rate[i] * root[i] / root[j])
        out += rate
    A = sp.csr_matrix((np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))), shape=(size, size))
    A = (A + sp.diags(out)).tocsr()
    assert abs(A - A.T).max() < 1e-9
    rhs = root * (v_in @ occ)
    x, r = np.zeros(size), rhs.copy()
    p, rr = r.copy(), r @ r
    for _ in range(2000):
        Ap = A @ p
        alpha = rr / (p @ Ap)
        x += alpha * p
        r -= alpha * Ap
        rr_new = r @ r
        if rr_new < 1e-20 * (rhs @ rhs):
            break
        p = r + rr_new / rr * p
        rr = rr_new
    assert np.linalg.norm(A @ x - rhs) < 1e-8 * np.linalg.norm(rhs)
    return rhs @ x / M


errs = [many_body_integral(M) / int_boltz - 1 for M in (4, 8, 16)]
assert abs(errs[2]) < 0.02 and abs(errs[1]) < abs(errs[0]) and 0.38 < errs[2] / errs[1] < 0.62
print("inelastic int C dt, relative deviation at M = 4, 8, 16: %.5f, %.5f, %.5f" % tuple(errs))

# ---- anisotropic elastic ring: decay time of C is the transport time ----
th = 2 * np.pi * np.arange(90) / 90
kappa = 2.0
L_ring = linear_operator(np.exp(kappa * np.cos(th[:, None] - th[None, :])) / 90, np.full(90, 0.5))
rate_tr, rate_tot = iv(0, kappa) - iv(1, kappa), iv(0, kappa)
for t in (0.5, 2.0, 5.0):
    assert abs(np.cos(th) @ expm(-L_ring * t) @ np.cos(th) / 45 - np.exp(-rate_tr * t)) < 1e-10
print("ring, W ~ exp(%.0f cos theta): tau_transport / tau_total = %.4f" % (kappa, rate_tot / rate_tr))


# ---- parabolic band: beta C(0) = n e^2/m at any degeneracy ----
def fermi_moments(eta):
    top, pts = max(eta, 0) + 60, [max(eta, 0) + 1]
    dens = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, top, points=pts, epsabs=0, epsrel=1e-10, limit=200)[0]
    fluc = quad(lambda x: 2 / 3 * x**1.5 * expit(eta - x) * expit(x - eta), 0, top,
                points=pts, epsabs=0, epsrel=1e-10, limit=200)[0]
    return dens, fluc


for eta in (-4.0, 0.0, 20.0):
    dens, fluc = fermi_moments(eta)
    assert abs(fluc / dens - 1) < 1e-7

# ---- energy-dependent tau = tau0 x^(-1/2), units <<tau>> = 1 ----
tau0 = gamma(2.5)


def sigma_mixed(w):
    def avg(g):
        return quad(lambda x: x**1.5 * np.exp(-x) * g(tau0 / np.sqrt(x)), 0, 60,
                    epsabs=0, epsrel=1e-10, limit=200)[0] / gamma(2.5)
    return avg(lambda s: s / (1 + (w * s)**2)) + 1j * avg(lambda s: w * s * s / (1 + (w * s)**2))


assert abs(sigma_mixed(1e-9).real - 1) < 1e-8
z_inf = (1 / sigma_mixed(1e3)).real
assert abs(z_inf - 32 / (9 * np.pi)) < 1e-4


# ---- Monte Carlo periodogram 2|I_T|^2/T of one carrier (m = kT = q = length = 1) ----
def periodogram(constant, omegas, T, ncol, chunks, nrec=2000):
    data = []
    for _ in range(chunks):
        if constant:
            rate, v = np.ones(nrec), rng.normal(size=(nrec, ncol))
        else:
            x = rng.gamma(1.5, size=nrec)
            rate, v = np.sqrt(x) / tau0, np.sqrt(2 * x)[:, None] * rng.uniform(-1, 1, (nrec, ncol))
        jumps = np.cumsum(rng.exponential(size=(nrec, ncol)), axis=1) / rate[:, None]
        assert jumps[:, -1].min() >= T
        edges = np.concatenate([np.zeros((nrec, 1)), np.minimum(jumps, T)], axis=1)
        data.append(np.stack([2 * np.abs((v * np.diff(np.exp(1j * w * edges), axis=1)).sum(1) / w)**2 / T
                              for w in omegas], axis=1))
    data = np.concatenate(data)
    return data.mean(0), data.std(0) / np.sqrt(len(data))


oms = (0.25, 1.0, 3.0)
m1, s1 = periodogram(True, oms, 200.0, 300, 5)
m2, s2 = periodogram(False, oms, 100.0, 400, 10)
for i, w in enumerate(oms):
    drude, mixed = 4 / (1 + w * w), 4 * sigma_mixed(w).real
    # tolerance: four standard errors plus the finite-record bias of relative size tau/T
    assert abs(m1[i] - drude) < 4 * s1[i] + 0.005 * drude
    assert abs(m2[i] - mixed) < 4 * s2[i] + 0.015 * mixed
    print("w tau = %.2f S_I/(4kT G0): MC %.4f+-%.4f Lorentz %.4f | x^-1/2 MC %.4f+-%.4f formula %.4f"
          % (w, m1[i] / 4, s1[i] / 4, drude / 4, m2[i] / 4, s2[i] / 4, mixed / 4))
assert abs(m2[1] - 4 * sigma_mixed(1.0).real) < abs(m2[1] - 2.0)


# ---- Langevin circuit (R = tau = kT = 1): state (I, V), noise fixed by the short-circuit variance ----
def voltage_noise(cap, w):
    A = np.array([[-1.0, 1.0], [-1.0 / cap, 0.0]])
    cov = solve_continuous_lyapunov(A, -np.diag([2.0, 0.0]))
    assert abs(cov[1, 1] * cap - 1) < 1e-8 and abs(cov[0, 0] - 1) < 1e-8
    return np.linalg.solve(-A - 1j * w * np.eye(2), cov.astype(complex))[1, 1].real


for cap in (1e-4, 0.05, 1.0):
    for w in (0.1, 1.0, 3.0):
        assert abs(voltage_noise(cap, w) * ((1 - w * w * cap)**2 + (w * cap)**2) - 1) < 1e-6
assert max(abs(voltage_noise(1e-4, w) - 1) for w in (0.1, 1.0, 3.0)) < 3e-3
print("S_V/(4kT R) at RC/tau = 1e-4, w tau = 1, 3: %.4f, %.4f" % (voltage_noise(1e-4, 1.0), voltage_noise(1e-4, 3.0)))

# ---- quantum weights: H - E P switched on, J = i[H, P], hbar = beta = 1 ----
H = rng.normal(size=(5, 5))
H = H + H.T
Pol = rng.normal(size=(5, 5))
Pol = Pol + Pol.T
Jop = 1j * (H @ Pol - Pol @ H)
rho = expm(-H) / np.trace(expm(-H))
En, Vq = eigh(H)
pn = np.exp(-En) / np.exp(-En).sum()
off = ~np.eye(5, dtype=bool)
xq = (En[None, :] - En[:, None])[off]
Kw = (np.abs(Vq.T @ Jop @ Vq)**2 * (pn[:, None] - pn[None, :]))[off] / xq
for t in (0.2, 0.9):
    def mean_current(E):
        Ut = expm(-1j * (H - E * Pol) * t)
        return np.trace(Ut @ rho @ Ut.conj().T @ Jop).real
    assert abs((mean_current(1e-5) - mean_current(-1e-5)) / 2e-5 - np.sum(Kw * np.sin(xq * t) / xq)) < 1e-6 * Kw.sum()
    Jt = expm(1j * H * t) @ Jop @ expm(-1j * H * t)
    sym = 0.5 * np.trace(rho @ (Jt @ Jop + Jop @ Jt)).real
    assert abs(sym - np.sum(Kw * xq / 2 / np.tanh(xq / 2) * np.cos(xq * t))) < 1e-9 * Kw.sum()

# ---- worked example, SI ----
n, m, tau, T = 1e22, 0.1 * sc.m_e, 1e-12, 300.0
ell, area, eps_r = 20e-6, 10e-12, 10.0
kT = sc.k * T
Nc = 2 * (m * kT / (2 * np.pi * sc.hbar**2))**1.5
eta = brentq(lambda y: Nc * fermi_moments(y)[0] / gamma(1.5) - n, -10, 5, xtol=1e-12)
C0 = sc.e**2 * kT / m * Nc * fermi_moments(eta)[1] / gamma(1.5)
sigma0 = C0 * tau / kT
assert abs(sigma0 / (n * sc.e**2 * tau / m) - 1) < 1e-7
R = ell / (sigma0 * area)
Lk = R * tau
SI0, SV0 = 4 * kT / R, 4 * kT * R
var_spec = SI0 / (2 * np.pi * tau) * quad(lambda y: 1 / (1 + y * y), 0, np.inf)[0]
var_direct = area / ell * C0
assert abs(var_spec / var_direct - 1) < 1e-7 and abs(var_direct * Lk / kT - 1) < 1e-7
Cg = eps_r * sc.epsilon_0 * area / ell
wp = np.sqrt(n * sc.e**2 / (m * eps_r * sc.epsilon_0))
assert abs(wp**2 * Lk * Cg - 1) < 1e-7
xh = sc.hbar / (tau * kT)
print("inputs: n = %.0e m^-3, m = %.1f m_e = %.4e kg, tau = %.0e s, T = %.0f K" % (n, m / sc.m_e, m, tau, T))
print("inputs: length = %.0e m, area = %.0e m^2, eps_r = %.0f" % (ell, area, eps_r))
print("kT = %.4e J" % kT)
print("N_c = %.4e m^-3, n/N_c = %.4f, mu/kT = %.3f" % (Nc, n / Nc, eta))
print("carriers in bar = %.3e" % (n * ell * area))
print("C(0) = %.4e A^2/m, beta C(0) = %.4e S/(m s)" % (C0, C0 / kT))
print("sigma_0 = %.1f S/m" % sigma0)
print("R = %.2f ohm, G_0 = %.4e S" % (R, 1 / R))
print("kinetic inductance L_K = %.4e H" % Lk)
print("corner frequency 1/(2 pi tau) = %.4e Hz = %.1f GHz" % (1 / (2 * np.pi * tau), 1e-9 / (2 * np.pi * tau)))
print("S_I(0) = %.4e A^2/Hz, root = %.3f pA/Hz^0.5" % (SI0, 1e12 * np.sqrt(SI0)))
print("S_I(w tau = 1) = %.4e A^2/Hz, S_I(w tau = 3) = %.4e A^2/Hz" % (SI0 / 2, SI0 / 10))
print("S_V(0) = %.4e V^2/Hz, root = %.3f nV/Hz^0.5" % (SV0, 1e9 * np.sqrt(SV0)))
print("<I^2> = %.4e A^2, rms current = %.4e A" % (var_direct, np.sqrt(var_direct)))
print("thermal speed sqrt(3kT/m) = %.4e m/s, mean free path = %.3e m" % (np.sqrt(3 * kT / m), tau * np.sqrt(3 * kT / m)))
print("skin depth sqrt(2 tau/(mu0 sigma0)) = %.3e m, width sqrt(area) = %.3e m"
      % (np.sqrt(2 * tau / (sc.mu_0 * sigma0)), np.sqrt(area)))
print("wavelength in dielectric at w = 1/tau = %.3e m" % (2 * np.pi * sc.c * tau / np.sqrt(eps_r)))
print("geometric capacitance = %.4e F, RC/tau = %.5f" % (Cg, R * Cg / tau))
print("plasma frequency = %.4e rad/s, w_p tau = %.3f" % (wp, wp * tau))
print("S_V/(4kT R) with geometric C at w tau = 1: %.4f" % voltage_noise(R * Cg / tau, 1.0))
print("hbar/(tau kT) = %.5f, quantum factor - 1 at w tau = 1: %.3e" % (xh, xh / 2 / np.tanh(xh / 2) - 1))
print("temperature with kT = hbar/tau: %.2f K" % (sc.hbar / (tau * sc.k)))
print("x^-1/2 model: tau0 = %.4e s" % (tau0 * tau))
print("x^-1/2 model: half-power w<<tau>> = %.4f" % brentq(lambda w: sigma_mixed(w).real - 0.5, 0.3, 2.0))
print("x^-1/2 model: Re Z/R at w<<tau>> = 1, 3, 1000: %.4f, %.4f, %.4f; 32/(9 pi) = %.4f"
      % ((1 / sigma_mixed(1.0)).real, (1 / sigma_mixed(3.0)).real, z_inf, 32 / (9 * np.pi)))
print("every check passed")
```

Running it gives:

```
2D band, units hbar=e=a=1: t1,t2,t3 = 1.0,0.6,0.3 beta = 0.7 mu = -0.3 grid 21^2
sigma_xx(0): driven 0.32968, beta int C 0.32968 (e^2/hbar)
sigma_xy(0), sigma_yx(0) driven: 0.02010, 0.02010 (e^2/hbar)
sigma_xx(w=3.6704): driven 0.02122+0.08046i, beta int C 0.02122+0.08046i
elastic many-fermion C(t) vs propagator, max deviation below 1e-10: True
inelastic int C dt, relative deviation at M = 4, 8, 16: 0.02417, 0.01166, 0.00573
ring, W ~ exp(2 cos theta): tau_transport / tau_total = 3.3088
w tau = 0.25 S_I/(4kT G0): MC 0.9550+-0.0095 Lorentz 0.9412 | x^-1/2 MC 0.9129+-0.0078 formula 0.9132
w tau = 1.00 S_I/(4kT G0): MC 0.4985+-0.0050 Lorentz 0.5000 | x^-1/2 MC 0.4743+-0.0050 formula 0.4725
w tau = 3.00 S_I/(4kT G0): MC 0.1001+-0.0010 Lorentz 0.1000 | x^-1/2 MC 0.1095+-0.0014 formula 0.1066
S_V/(4kT R) at RC/tau = 1e-4, w tau = 1, 3: 1.0002, 1.0018
inputs: n = 1e+22 m^-3, m = 0.1 m_e = 9.1094e-32 kg, tau = 1e-12 s, T = 300 K
inputs: length = 2e-05 m, area = 1e-11 m^2, eps_r = 10
kT = 4.1419e-21 J
N_c = 7.9355e+23 m^-3, n/N_c = 0.0126, mu/kT = -4.369
carriers in bar = 2.000e+06
C(0) = 1.1672e-05 A^2/m, beta C(0) = 2.8179e+15 S/(m s)
sigma_0 = 2817.9 S/m
R = 709.74 ohm, G_0 = 1.4090e-03 S
kinetic inductance L_K = 7.0974e-10 H
corner frequency 1/(2 pi tau) = 1.5915e+11 Hz = 159.2 GHz
S_I(0) = 2.3344e-23 A^2/Hz, root = 4.832 pA/Hz^0.5
S_I(w tau = 1) = 1.1672e-23 A^2/Hz, S_I(w tau = 3) = 2.3344e-24 A^2/Hz
S_V(0) = 1.1759e-17 V^2/Hz, root = 3.429 nV/Hz^0.5
<I^2> = 5.8359e-12 A^2, rms current = 2.4158e-06 A
thermal speed sqrt(3kT/m) = 3.6933e+05 m/s, mean free path = 3.693e-07 m
skin depth sqrt(2 tau/(mu0 sigma0)) = 2.377e-05 m, width sqrt(area) = 3.162e-06 m
wavelength in dielectric at w = 1/tau = 5.957e-04 m
geometric capacitance = 4.4271e-17 F, RC/tau = 0.03142
plasma frequency = 5.6415e+12 rad/s, w_p tau = 5.641
S_V/(4kT R) with geometric C at w tau = 1: 1.0648
hbar/(tau kT) = 0.02546, quantum factor - 1 at w tau = 1: 5.402e-05
temperature with kT = hbar/tau: 7.64 K
x^-1/2 model: tau0 = 1.3293e-12 s
x^-1/2 model: half-power w<<tau>> = 0.9394
x^-1/2 model: Re Z/R at w<<tau>> = 1, 3, 1000: 1.0712, 1.1167, 1.1318; 32/(9 pi) = 1.1318
every check passed
```
